# Does an 80 Percent Scaling of Slater Integrals Measure Covalency?: test program

```python
# Result under test: in a free atom, configuration interaction (CI) reduces
# the multiplet splittings below their single-configuration values, much as
# a reduction of the Slater integrals F^k (k > 0) would do.
# Pair excitation l^2 -> l'^2 shifts a pair term by
#     -(R0 + sum_k f_k Rk)^2 / gap,
# whose cross term between R0 and Rk changes F^k by -2 R0 Rk / gap.
# F^k: Slater integrals of the open shell; f_k: angular coefficients;
# Rk: the same radial integral with density P(r) P'(r), where P is the
# open-shell and P' the correlating radial function; gap: mean excitation
# energy. Example: free As, 4s2 4p3, terms 4S, 2D, 2P, nonrelativistic.
# Internal energies are in hartree, printed energies in eV.
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, ao2mo, mcscf, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
TERM_COEFF = np.array([-15.0, -6.0, 0.0]) / 25   # F2 in 4S, 2D, 2P of p3
TOL = 1e-5   # hartree; allows for finite SCF and CI convergence


def run_atom(basis):
    """ROHF for the 4S term; orbitals ordered core, 4s, 4p, p', s', d', f'."""
    mol = gto.M(atom="As 0 0 0", basis=basis, spin=3,
                symmetry="D2h", verbose=0)
    mf = scf.ROHF(mol)
    mf.irrep_nelec = {"Ag": (6, 6), "B1g": (1, 1), "B2g": (1, 1),
                      "B3g": (1, 1), "B1u": (3, 2), "B2u": (3, 2),
                      "B3u": (3, 2)}
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    mo = np.array(mf.mo_coeff)
    labels = mol.ao_labels(fmt=None)
    ao_l = np.array([lab[2][-1] for lab in labels])
    ao_m = np.array([lab[3] for lab in labels])
    letters, components = [], []
    for orb in mo.T:
        weight = orb**2
        letter = max("spdf", key=lambda c: weight[ao_l == c].sum())
        letters.append(letter)
        comp = 0
        if letter == "p":
            comp = int(np.argmax([weight[(ao_l == "p") & (ao_m == c)].sum()
                                  for c in "xyz"]))
        components.append(comp)
    assert letters[14] == "s" and letters[15:18] == ["p"] * 3
    valence = sorted(range(15, 18), key=lambda i: components[i])
    virtual = sorted(range(18, mo.shape[1]),
                     key=lambda i: ("psdf".index(letters[i]), components[i]))
    order = list(range(15)) + valence + virtual
    mo = mo[:, order]
    letters = [letters[i] for i in order]
    # common phase for the x, y, z members of each p shell
    value = (mol.eval_gto("GTOval_sph", np.array([[1.0, 1.0, 1.0]])) @ mo)[0]
    for i, letter in enumerate(letters):
        if letter == "p" and value[i] < 0:
            mo[:, i] *= -1
    return mol, mf, mo, letters


def active_integrals(mol, mo, n_frozen, n_active):
    core = mo[:, :n_frozen]
    act = mo[:, n_frozen:n_frozen + n_active]
    vj, vk = scf.hf.get_jk(mol, 2 * core @ core.T)
    h = act.T @ (scf.hf.get_hcore(mol) + vj - vk / 2) @ act
    eri = ao2mo.restore(1, ao2mo.kernel(mol, act), n_active)
    return h, eri


def determinants(n, n_up, n_down):
    return [sum(1 << i for i in a) + sum(1 << (i + n) for i in b)
            for a in combinations(range(n), n_up)
            for b in combinations(range(n), n_down)]


def move(det, removed, added):
    sign = 1
    for p in removed:
        if (det & ((1 << p) - 1)).bit_count() % 2:
            sign = -sign
        det ^= 1 << p
    for p in added:
        if det >> p & 1:
            return 0, -1
        if (det & ((1 << p) - 1)).bit_count() % 2:
            sign = -sign
        det |= 1 << p
    return sign, det


def ci_matrix(h, eri, dets):
    """Hamiltonian in determinants, from its second-quantized definition."""
    n = len(h)
    position = {d: i for i, d in enumerate(dets)}
    ham = np.zeros((len(dets), len(dets)))
    for col, det in enumerate(dets):
        occ = [p for p in range(2 * n) if det >> p & 1]
        for k in occ:
            for i in range(n):
                sign, new = move(det, (k,), (i + n * (k // n),))
                if new in position:
                    ham[position[new], col] += sign * h[i, k % n]
        for k, l in combinations(occ, 2):
            block = eri[:, k % n, :, l % n]
            for i, j in np.argwhere(abs(block) > 1e-12).tolist():
                sign, new = move(det, (k, l),
                                 (j + n * (l // n), i + n * (k // n)))
                if new in position:
                    ham[position[new], col] += sign * block[i, j]
    return ham


def terms_from_matrix(ham):
    """4S, 2D, 2P energies from the 1+5+3 lowest levels at M_S = 1/2."""
    levels = np.linalg.eigvalsh(ham)[:9]
    groups = [levels[:1], levels[1:6], levels[6:9]]
    assert all(np.ptp(g) < TOL for g in groups)
    return np.array([g.mean() for g in groups])


def full_ci_terms(mf, mo, n_orb, n_elec):
    energy = {}
    for irrep, spins in (("Au", (3.75, 0.75)), ("B1u", (0.75, 0.75))):
        mc = mcscf.CASCI(mf, n_orb, n_elec)
        mc.verbose = 0
        mc.canonicalization = False
        mc.fcisolver.wfnsym = irrep
        mc.fcisolver.nroots = 2
        mc.fcisolver.conv_tol = 1e-10
        mc.fcisolver.max_cycle = 200
        mc.kernel(mo)
        for vec, s2 in zip(mc.ci, spins):
            found = mc.fcisolver.spin_square(vec, n_orb, n_elec)[0]
            assert abs(found - s2) < 1e-3
        energy[irrep] = mc.e_tot
    # the 2D level must agree between two of its spatial components
    assert abs(energy["Au"][1] - energy["B1u"][0]) < TOL
    return np.array([energy["Au"][0], energy["B1u"][0], energy["B1u"][1]])


def ratios(e, f2):
    """Spacing ratios, best common factor, and largest misfit of that fit."""
    rel = e - e[0]
    fit = np.polyfit(TERM_COEFF, rel, 1, w=np.sqrt([4.0, 10.0, 6.0]))
    misfit = np.max(abs(rel - np.polyval(fit, TERM_COEFF)))
    return rel[1] / (9 / 25 * f2), rel[2] / (15 / 25 * f2), fit[0] / f2, misfit


def show(name, e, f2):
    a, b, c, _ = ratios(e, f2)
    print(f"{name}: {a:.3f}, {b:.3f}, {c:.3f}")


x_grid = np.linspace(np.log(1e-4), np.log(50.0), 6001)
r_grid = np.exp(x_grid)


def radial_function(mol, orbital, direction, angular_value):
    points = r_grid[:, None] * np.array(direction)[None, :]
    return r_grid * (mol.eval_gto("GTOval_sph", points) @ orbital) / angular_value


def radial_integral(k, density):
    inner = cumulative_trapezoid(density * r_grid**(k + 1), x_grid, initial=0)
    return 2 * trapezoid(density * r_grid**(-k) * inner, x_grid)


mol, mf, mo, letters = run_atom("cc-pvdz")
assert mo.shape[1] == 27 and letters[18:21] == ["p"] * 3

# Slater integrals of 4p and of the product 4p * p', by two roads
h3, eri3 = active_integrals(mol, mo, 15, 6)      # 4p x,y,z then p' x,y,z
F2 = 25 / 3 * eri3[0, 1, 0, 1]
R2 = 25 / 3 * eri3[0, 4, 0, 4]
R0 = eri3[0, 3, 1, 4] + 2 / 25 * R2
y_p = np.sqrt(3 / (4 * np.pi))
P = radial_function(mol, mo[:, 17], (0, 0, 1), y_p)
Pc = radial_function(mol, mo[:, 20], (0, 0, 1), y_p)
for k, density, value in ((2, P * P, F2), (0, P * Pc, R0), (2, P * Pc, R2)):
    assert abs(radial_integral(k, density) - value) < 1e-4 * abs(value)

# positive definiteness of the radial Coulomb kernel
rs = np.geomspace(0.05, 20, 50)
lo, hi = np.minimum.outer(rs, rs), np.maximum.outer(rs, rs)
for k in (0, 2, 4):
    assert np.linalg.eigvalsh(lo**k / hi**(k + 1))[0] > 0

# d shell: the couplings d^2 -> d'^2 carry the F^k angular coefficients
d_in = [i for i in range(14) if letters[i] == "d"]
d_out = [i for i in range(18, 27) if letters[i] == "d"]
assert len(d_in) == len(d_out) == 5
eri_d = ao2mo.restore(1, ao2mo.kernel(mol, mo[:, d_in + d_out]), 10)
dets_d = determinants(10, 1, 1)
outer_mask = sum(1 << i for i in (5, 6, 7, 8, 9, 15, 16, 17, 18, 19))
n_outer = np.array([(d & outer_mask).bit_count() for d in dets_d])
ham_d = ci_matrix(np.zeros((10, 10)), eri_d, dets_d)
coupling_d = ham_d[np.ix_(n_outer == 0, n_outer == 2)]
ao_xy = np.array([lab[2][-1] == "d" and lab[3] == "xy"
                  for lab in mol.ao_labels(fmt=None)])
pick = [max(s, key=lambda i: (mo[ao_xy, i]**2).sum()) for s in (d_in, d_out)]
diagonal = (np.sqrt(0.5), np.sqrt(0.5), 0.0)
Pd, Pdc = [radial_function(mol, mo[:, i], diagonal,
                           np.sqrt(15 / (4 * np.pi)) / 2) for i in pick]
Rd = [radial_integral(k, Pd * Pdc) for k in (0, 2, 4)]
expected = []
for f2, f4, mult in ((2/7, 2/7, 1), (1/7, -4/21, 3), (-3/49, 4/49, 5),
                     (-8/49, -1/49, 7), (4/49, 1/441, 9)):
    expected += [abs(Rd[0] + f2 * Rd[1] + f4 * Rd[2])] * mult
singular = np.linalg.svd(coupling_d, compute_uv=False)
assert np.max(abs(np.sort(singular) - np.sort(expected))) < 2e-4 * max(expected)

# three-electron effective Hamiltonian, shells 4p and p', 4s frozen
dets3 = determinants(6, 2, 1)
mask3 = sum(1 << i for i in (3, 4, 5, 9, 10, 11))
n_exc = np.array([(d & mask3).bit_count() for d in dets3])
ham3 = ci_matrix(h3, eri3, dets3)
assert np.allclose(ham3, ham3.T, atol=1e-9)


def block(rows, cols):
    return ham3[np.ix_(np.isin(n_exc, rows), np.isin(n_exc, cols))]


bare = terms_from_matrix(block([0], [0]))
assert np.allclose(bare - bare[0], (TERM_COEFF + 15 / 25) * F2, atol=TOL)
gap = np.diag(block([2], [2])).mean() - np.diag(block([0], [0])).mean()
assert gap > 0
B = block([0], [2])
second = terms_from_matrix(block([0], [0]) - B @ B.T / gap)
pair_c = np.array([-5.0, 1.0, 10.0]) / 25         # 3P, 1D, 1S pairs
parents = np.array([[1, 0, 0], [1/2, 1/2, 0], [1/2, 5/18, 2/9]])
pair_shift = -(R0 + pair_c * R2)**2 / gap
assert np.allclose(second - bare, 3 * parents @ pair_shift, atol=5e-6)
cross = -2 * R0 * R2 / gap
delta_F2 = -(2 * R0 * R2 - 4 / 25 * R2**2) / gap
assert abs((second[1] - second[0]) - 9 / 25 * (F2 + delta_F2)) < TOL
assert cross < 0 and delta_F2 < 0
singles = terms_from_matrix(block([0, 1], [0, 1]))
pairs = terms_from_matrix(block([0, 2], [0, 2]))
all3 = terms_from_matrix(ham3)

# five valence electrons in nested spaces
h4, eri4 = active_integrals(mol, mo, 14, 4)
near = terms_from_matrix(ci_matrix(h4, eri4, determinants(4, 3, 2)))
assert abs(near[1] - near[0] - 9 / 25 * F2) < TOL   # 4p5 leaves 4S, 2D alone
assert near[2] - near[0] < 15 / 25 * F2 - TOL       # but lowers 2P
with_p = full_ci_terms(mf, mo, 7, (3, 2))
h7, eri7 = active_integrals(mol, mo, 14, 7)
own7 = terms_from_matrix(ci_matrix(h7, eri7, determinants(7, 3, 2)))
assert np.allclose(own7 - own7[0], with_p - with_p[0], atol=TOL)
with_ps = full_ci_terms(mf, mo, 8, (3, 2))
full = full_ci_terms(mf, mo, 13, (3, 2))
first, other, common, misfit = ratios(full, F2)
assert first < 1 and other < 1 and common < 1

# basis sensitivity with 4s frozen
small3 = full_ci_terms(mf, mo, 12, (2, 1))
mol_t, mf_t, mo_t, _ = run_atom("cc-pvtz")
_, eri_t = active_integrals(mol_t, mo_t, 15, 3)
F2_t = 25 / 3 * eri_t[0, 1, 0, 1]
large3 = full_ci_terms(mf_t, mo_t, mo_t.shape[1] - 15, (2, 1))
assert max(ratios(large3, F2_t)[:2]) < 1

print("Free As atom, 4s2 4p3; ROHF orbitals of 4S, cc-pVDZ")
print(f"ROHF total energy: {mf.e_tot:.6f} hartree")
print(f"F2(4p,4p): {F2 * EV:.4f} eV")
print(f"R0(4p4p;p'p'): {R0 * EV:.4f} eV")
print(f"R2(4p4p;p'p'): {R2 * EV:.4f} eV")
print(f"mean pair gap: {gap * EV:.4f} eV")
for name, shift in zip(("3P", "1D", "1S"), pair_shift):
    print(f"second-order shift of pair term {name}: {shift * EV:.4f} eV")
print(f"cross-term change of F2: {cross * EV:.4f} eV")
print(f"change of F2 from 2D-4S, with square term: {delta_F2 * EV:.4f} eV")
print(f"cross-term factor (F2 + change)/F2: {1 + cross / F2:.4f}")
for name, i in (("2D-4S", 1), ("2P-4S", 2)):
    print(f"{name} single configuration: {(bare[i] - bare[0]) * EV:.4f} eV")
    print(f"{name} five-electron full CI: {(full[i] - full[0]) * EV:.4f} eV")
print("Rows: (2D-4S ratio), (2P-4S ratio), (best common factor)")
print("Three electrons in 4p and p', 4s frozen:")
show("  pairs, second order", second, F2)
show("  pairs, diagonalized", pairs, F2)
show("  singles only, diagonalized", singles, F2)
show("  all excitations", all3, F2)
print("Five electrons, nested full CI spaces:")
show("  4s 4p", near, F2)
show("  4s 4p + p'", with_p, F2)
show("  4s 4p + p' s'", with_ps, F2)
show("  4s 4p + p' s' d' (all of cc-pVDZ)", full, F2)
print(f"Largest misfit of the common factor, full CI: {misfit * EV:.4f} eV")
print(f"(2P-2D)/(2D-4S), one configuration: "
      f"{(bare[2] - bare[1]) / (bare[1] - bare[0]):.4f}")
print(f"(2P-2D)/(2D-4S), full CI: "
      f"{(full[2] - full[1]) / (full[1] - full[0]):.4f}")
print("Basis sensitivity, three-electron full CI, 4s frozen:")
show("  cc-pVDZ", small3, F2)
show("  cc-pVTZ", large3, F2_t)
print(f"F2(4p,4p) in cc-pVTZ: {F2_t * EV:.4f} eV")
print("finished without a failed check")
```

Running it gives:

```
Free As atom, 4s2 4p3; ROHF orbitals of 4S, cc-pVDZ
ROHF total energy: -2234.166119 hartree
F2(4p,4p): 5.1376 eV
R0(4p4p;p'p'): 1.2898 eV
R2(4p4p;p'p'): 1.8218 eV
mean pair gap: 32.2695 eV
second-order shift of pair term 3P: -0.0265 eV
second-order shift of pair term 1D: -0.0575 eV
second-order shift of pair term 1S: -0.1263 eV
cross-term change of F2: -0.1456 eV
change of F2 from 2D-4S, with square term: -0.1292 eV
cross-term factor (F2 + change)/F2: 0.9717
2D-4S single configuration: 1.8495 eV
2D-4S five-electron full CI: 1.6885 eV
2P-4S single configuration: 3.0826 eV
2P-4S five-electron full CI: 2.5866 eV
Rows: (2D-4S ratio), (2P-4S ratio), (best common factor)
Three electrons in 4p and p', 4s frozen:
  pairs, second order: 0.975, 0.970, 0.970
  pairs, diagonalized: 0.976, 0.971, 0.971
  singles only, diagonalized: 0.992, 0.985, 0.985
  all excitations: 0.967, 0.956, 0.956
Five electrons, nested full CI spaces:
  4s 4p: 1.000, 0.828, 0.828
  4s 4p + p': 0.962, 0.794, 0.794
  4s 4p + p' s': 0.961, 0.788, 0.788
  4s 4p + p' s' d' (all of cc-pVDZ): 0.913, 0.839, 0.839
Largest misfit of the common factor, full CI: 0.0683 eV
(2P-2D)/(2D-4S), one configuration: 0.6667
(2P-2D)/(2D-4S), full CI: 0.5319
Basis sensitivity, three-electron full CI, 4s frozen:
  cc-pVDZ: 0.961, 0.849, 0.849
  cc-pVTZ: 0.863, 0.786, 0.786
F2(4p,4p) in cc-pVTZ: 5.0961 eV
finished without a failed check
```
